**Conductivity from the dielectric loss of a zirconia-type ceramic**

Dear colleague,

Here is your question about the dc conductivity, posed as a problem with its solution.

## Problem

Take a homogeneous, linear model ceramic of the yttria-stabilised zirconia kind at 600 K. For angular frequency $\omega\neq0$ its relative permittivity $\varepsilon=\varepsilon'-i\varepsilon''$ (time factor $e^{+i\omega t}$) has the real part

$$\varepsilon'(\omega)=\varepsilon_\infty+\frac{\Delta\varepsilon}{1+\omega^2\tau^2}.$$

The model parameters are assumed: $\varepsilon_\infty$ = 20, $\Delta\varepsilon$ = 10 and $\tau$ = 10⁻⁶ s. A loss reading made up for this exercise is $\varepsilon''(\omega_1)$ = 34 at $\omega_1$ = 5 × 10⁵ s⁻¹.

1. Find the dc conductivity $\sigma$.
2. Recover $\varepsilon'(\omega_1)$ from the total loss.
3. Decide whether $\varepsilon'$ alone fixes $\sigma$.

## Solution

**The relations.** Separate the conduction pole:

$$\varepsilon(\omega)=\varepsilon_\infty+\chi(\omega)-\frac{i\sigma}{\varepsilon_0\omega},\qquad \chi(\omega)=\int_0^\infty f(t)\,e^{-i\omega t}\,dt .$$

Causality sets the lower limit at zero. Let $f$ be real, with $f$ and $tf$ integrable. Then $\chi=\chi'-i\chi''$ is analytic in the lower half-plane and vanishes at infinity there. Closing the contour in that half-plane gives

$$P\!\int_{-\infty}^{\infty}\frac{\chi(x)}{x-\omega}\,dx=-i\pi\chi(\omega).$$

Separate real and imaginary parts, and fold the integrals onto $x>0$, using that $\chi'$ is even and $\chi''$ odd. For $\omega>0$,

$$\chi'(\omega)=\frac{2}{\pi}P\!\int_0^\infty\frac{x\chi''(x)}{x^2-\omega^2}dx,\qquad \chi''(\omega)=-\frac{2\omega}{\pi}P\!\int_0^\infty\frac{\chi'(x)}{x^2-\omega^2}dx .$$

Now $\chi''=\varepsilon''-\sigma/(\varepsilon_0\omega)$. In the first relation the conduction term contributes a multiple of

$$P\!\int_0^\infty\frac{dx}{x^2-\omega^2}=\lim_{\delta\to0^+}\frac{1}{2\omega}\ln\frac{2\omega+\delta}{2\omega-\delta}=0 .$$

Hence

$$\varepsilon'(\omega)-\varepsilon_\infty=\frac{2}{\pi}P\!\int_0^\infty\frac{x\,\varepsilon''(x)}{x^2-\omega^2}dx,$$

$$\varepsilon''(\omega)=\frac{\sigma}{\varepsilon_0\omega}-\frac{2\omega}{\pi}P\!\int_0^\infty\frac{\varepsilon'(x)-\varepsilon_\infty}{x^2-\omega^2}dx .$$

**1. Conductivity.** Partial fractions give

$$\frac{1}{(1+x^2\tau^2)(x^2-\omega^2)}=\frac{1}{1+\omega^2\tau^2}\left[\frac{1}{x^2-\omega^2}-\frac{\tau^2}{1+x^2\tau^2}\right].$$

The first term integrates to zero and the second to $-\pi\tau/2$, so

$$\chi''(\omega)=\frac{\Delta\varepsilon\,\omega\tau}{1+\omega^2\tau^2},\qquad \sigma=\varepsilon_0\omega_1\left[\varepsilon''(\omega_1)-\chi''(\omega_1)\right].$$

With $\omega_1\tau$ = 0.500, the relaxation loss is $\chi''(\omega_1)$ = 4.00. Since 1 F/s = 1 S,

$\sigma$ = (8.85 × 10⁻¹² F/m)(5 × 10⁵ s⁻¹)(34 − 4.00) = **1.33 × 10⁻⁴ S/m**.

**2. Real part.** Inserting the total loss, conduction included, in the first relation returns $\varepsilon'(\omega_1)$ = 28.0. The given formula yields 28.0.

**3. What $\varepsilon'$ can tell you.** Changing $\sigma$ leaves $\varepsilon'$ unaltered at every $\omega\neq0$, so your $\varepsilon'$ data alone do not fix it. They do fix the rise of the conductivity $\varepsilon_0\omega\varepsilon''(\omega)$ from its dc value to its high-frequency limit:

$$\lim_{\omega\to\infty}\varepsilon_0\omega\varepsilon''(\omega)-\sigma=\frac{2\varepsilon_0}{\pi}\int_0^\infty\left[\varepsilon'(x)-\varepsilon_\infty\right]dx=\frac{\varepsilon_0\Delta\varepsilon}{\tau},$$

here 8.85 × 10⁻⁵ S/m. You therefore need one further datum: a loss reading, as above, or the high-frequency limit itself.